**Debye-Smoluchowski recombination of doubly charged oxygen defects**

The program evaluates $k=4\pi D r_c/(1-e^{-r_c/a})$, where $r_c$ is the Onsager radius, $D$ the sum of the vacancy and interstitial diffusivities, and $a$ the annihilation radius. For permittivity 22 at 300 K it prints $r_c=10.13$ nm and, with rough hop parameters, $k=1.62\times10^{-18}$ cm³/s. It asserts that the closed formulas for absorbing and partly reacting contact agree with direct integration of the diffusion equation. Finite-volume calculations test the escape probability, the near absence of a transient after a uniform start, and, for linear drift only, the nearly unchanged coefficient at 1 MV/cm. With 0.3 nm hops the drift is already nonlinear at this field, and hopping on a cubic lattice raises the coefficient by about 10%. At zero field, a cubic-lattice calculation with such hops and the barrier top midway along each hop gives a coefficient within about 0.1% of the continuum value. The program also asserts that a mode sum and an image-charge sum agree for the interaction in a 5 nm film between metal electrodes. There the lateral distance at which the attraction equals $k_BT$ is 3.1 nm, so the bulk coefficient is only a reference value for such a film.

## Program and output

```python
"""Debye-Smoluchowski recombination of a +2e vacancy and a -2e interstitial.

Result under test: k = 4 pi D rc / (1 - exp(-rc/a)),
rc = 4 e^2 / (4 pi eps0 eps kT)  (Onsager radius),
D = sum of both diffusivities, a = annihilation radius.
Lengths are in nm, energies in eV, times in s unless a name says otherwise.
Density n is relative to its value far from the sink.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import k0 as bessel_k0

kB = const.k / const.e
eps_r, T, charge = 22.0, 300.0, 2
hop, attempt = 0.3, 1e13
barrier_I, barrier_V = 0.6, 0.7
a = 0.5
N_cm3 = 1e16
film = 5.0
field_MVcm = 1.0


def onsager(temp):
    metres = (charge * const.e)**2 / (
        4 * np.pi * const.epsilon_0 * eps_r * const.k * temp)
    return metres * 1e9


def diffusivity(barrier, temp):
    return hop**2 * attempt * np.exp(-barrier / (kB * temp)) / 6


def effective_radius(rc, contact):
    """k/(4 pi D) from the closed formula."""
    return rc / -np.expm1(-rc / contact)


def reactive_radius(rc, contact, velocity_over_D):
    """k/(4 pi D) for a finite reaction velocity at contact."""
    x = np.exp(-rc / contact)
    return rc / (1 - x + rc * x / (velocity_over_D * contact**2))


def shoot(rc, contact, screening=np.inf, velocity_over_D=None):
    """k/(4 pi D) by integrating the second-order diffusion equation."""
    def slope(r):
        return rc * np.exp(-r / screening) * (1/r**2 + 1/(r*screening))

    def rhs(r, y):
        u = -rc * np.exp(-r / screening) / r
        return [y[1], -(2/r + slope(r)) * y[1] - u / screening**2 * y[0]]

    if velocity_over_D is None:
        start, flux = [0.0, 1.0], 1.0
    else:
        start = [1.0, velocity_over_D - slope(contact)]
        flux = velocity_over_D
    far = 1e4 * max(rc, contact)
    sol = solve_ivp(rhs, (contact, far), start, method="DOP853",
                    rtol=1e-9, atol=1e-13)
    assert sol.success
    n_far = sol.y[0, -1] + far * sol.y[1, -1]
    return contact**2 * flux / n_far


def bernoulli(x):
    x = np.clip(np.asarray(x, float), -600, 600)
    safe = np.where(np.abs(x) < 1e-10, 1.0, x)
    return np.where(np.abs(x) < 1e-10, 1 - x/2, safe / np.expm1(safe))


def finite_volume(rc, f, contact, outer, nr, nmu):
    """Axisymmetric drift-diffusion operator with D = 1.

    f = (charge * field)/kT in 1/nm; mu = cosine of the polar angle.
    Returns matrix, outer source, capture weights, volumes, centres.
    """
    edge = np.geomspace(contact, outer, nr + 1)
    cen = np.sqrt(edge[:-1] * edge[1:])
    mu = np.linspace(-1, 1, nmu + 1)
    dmu = mu[1] - mu[0]
    mid = (mu[1:] + mu[:-1]) / 2
    index = np.arange(nr * nmu).reshape(nr, nmu)
    rows, cols, vals = [], [], []

    def add(i, j, v):
        rows.append(np.ravel(i))
        cols.append(np.ravel(j))
        vals.append(np.ravel(v))

    def join(i, j, G, Q):
        G = np.broadcast_to(G, Q.shape)
        forward, back = G * bernoulli(-Q/G), G * bernoulli(Q/G)
        add(i, i, forward)
        add(i, j, -back)
        add(j, i, -forward)
        add(j, j, back)

    def drift(r):
        return 2*np.pi*dmu * (-rc + f * r**2 * mid)

    G = 2*np.pi*dmu / (1/cen[:-1] - 1/cen[1:])
    Q = 2*np.pi*dmu * (-rc + f * edge[1:-1, None]**2 * mid[None, :])
    join(index[:-1], index[1:], G[:, None], Q)
    if nmu > 1:
        s2 = 1 - mu[1:-1]**2
        G = 2*np.pi * np.diff(edge)[:, None] * s2 / dmu
        Q = f * np.pi * np.diff(edge**2)[:, None] * s2
        join(index[:, :-1], index[:, 1:], G, Q)
    G = 2*np.pi*dmu / (1/contact - 1/cen[0])
    inner = G * bernoulli(drift(contact) / G)
    add(index[0], index[0], inner)
    capture = np.zeros(nr * nmu)
    capture[index[0]] = inner
    G = 2*np.pi*dmu / (1/cen[-1] - 1/outer)
    Q = drift(outer)
    add(index[-1], index[-1], G * bernoulli(-Q/G))
    source = np.zeros(nr * nmu)
    source[index[-1]] = G * bernoulli(Q/G)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(nr*nmu, nr*nmu)).tocsc()
    volume = np.repeat(2*np.pi*dmu * np.diff(edge**3) / 3, nmu)
    return matrix, source, capture, volume, cen


def field_capture(rc, f):
    M, s, cap, _, _ = finite_volume(rc, f, a, 40.0, 160, 40)
    return cap @ spsolve(M, s) / (4*np.pi)


def transient_capture(rc, Dt_end):
    """k(t)/(4 pi D) at D*t = Dt_end after a uniform start."""
    M, s, cap, vol, _ = finite_volume(rc, 0.0, a, 40.0, 400, 1)
    n, now, step = np.ones(len(s)), 0.0, 1e-4
    while now < Dt_end * (1 - 1e-12):
        dt = min(step, Dt_end - now)
        n = spsolve((M + diags(vol / dt)).tocsc(), vol / dt * n + s)
        now += dt
        step *= 1.04
    return cap @ n / (4*np.pi)


def lattice_capture(rc_sites, contact_sites, outer_sites):
    """k/(4 pi D) in hop lengths from hopping on a cubic lattice."""
    steps = [(1, 0, 0), (-1, 0, 0), (0, 1, 0),
             (0, -1, 0), (0, 0, 1), (0, 0, -1)]

    def radius(p):
        return np.sqrt(p[0]**2 + p[1]**2 + p[2]**2)

    def representative(p):
        return tuple(sorted((abs(q) for q in p), reverse=True))

    def energy(p):
        return -rc_sites / radius(p)

    top = int(outer_sites)
    sites = [(x, y, z) for x in range(top + 1) for y in range(x + 1)
             for z in range(y + 1)
             if contact_sites < radius((x, y, z)) <= outer_sites]
    number = {p: i for i, p in enumerate(sites)}
    rows, cols, vals = [], [], []
    source = np.zeros(len(sites))
    for i, p in enumerate(sites):
        for d in steps:
            q = (p[0]+d[0], p[1]+d[1], p[2]+d[2])
            out = np.exp((energy(p) - energy(q)) / 2)
            rows.append(i)
            cols.append(i)
            vals.append(out)
            if radius(q) <= contact_sites:
                continue
            if radius(q) > outer_sites:
                source[i] += 1 / out
            else:
                rows.append(i)
                cols.append(number[representative(q)])
                vals.append(-1 / out)
    M = coo_matrix((vals, (rows, cols)), shape=(len(sites),)*2).tocsc()
    n = spsolve(M, source)
    total, reach = 0.0, int(contact_sites) + 1
    span = range(-reach, reach + 1)
    for p in [(x, y, z) for x in span for y in span for z in span]:
        if radius(p) > contact_sites:
            continue
        for d in steps:
            q = (p[0]+d[0], p[1]+d[1], p[2]+d[2])
            if radius(q) > contact_sites:
                rate = np.exp((energy(q) - energy(p)) / 2)
                total += rate * n[number[representative(q)]]
    return total / (4*np.pi)


# Main result for the example
kT = kB * T
rc = onsager(T)
D_I, D_V = diffusivity(barrier_I, T), diffusivity(barrier_V, T)
D = D_I + D_V
R_eff = effective_radius(rc, a)
k_cm3 = 4*np.pi * D * R_eff * 1e-21
half_time = 1 / (k_cm3 * N_cm3)

# Closed formulas against integration of the differential equation
for ratio in (0.2, 1.0, 3.0, rc / a):
    assert abs(shoot(ratio, 1.0) / effective_radius(ratio, 1.0) - 1) < 1e-5
for velocity in (0.5, 5.0):
    numeric = shoot(2.0, 1.0, velocity_over_D=velocity)
    assert abs(numeric / reactive_radius(2.0, 1.0, velocity) - 1) < 1e-5

# Langevin form in SI units, valid for a much smaller than rc
mobility_sum = charge * const.e * D * 1e-18 / (const.k * T)
langevin_cm3 = (charge * const.e * mobility_sum
                / (const.epsilon_0 * eps_r) * 1e6)
assert abs(langevin_cm3 / k_cm3 - 1) < 1e-6

# Equal-density decay reaches one half at the stated time
decay = solve_ivp(lambda t, y: -k_cm3 * N_cm3 * y**2, (0, half_time),
                  [1.0], rtol=1e-9, atol=1e-12)
assert abs(decay.y[0, -1] - 0.5) < 1e-6

# Escape of a pair created near the Onsager radius
M, _, cap, _, cen = finite_volume(rc, 0.0, a, 1e5, 800, 1)
birth = np.argmin(abs(cen - rc))
unit = np.zeros(len(cen))
unit[birth] = 1.0
escape = 1 - cap @ spsolve(M, unit)
assert abs(escape - np.exp(-rc / cen[birth])) < 2e-3

# Uniform start: charged pair against neutral pair
Dt_test = 1.0
charged_excess = transient_capture(rc, Dt_test) / R_eff - 1
neutral_end = a / (1 - a / 40.0)
neutral_excess = transient_capture(0.0, Dt_test) / a - 1
assert abs(charged_excess) < 2e-3
assert abs(neutral_excess - a / np.sqrt(np.pi * Dt_test)) < 0.02

# Applied field with linear drift, and its limits
f = charge * field_MVcm * 0.1 / kT
zero_field = field_capture(rc, 0.0)
field_ratio = field_capture(rc, f) / zero_field
strong_ratio = field_capture(rc, 10 * f) / zero_field
stagnation = np.sqrt(rc / f)
limit_field = rc * kT / (charge * a**2) * 10
assert stagnation > a and abs(field_ratio - 1) < 0.01
assert strong_ratio > 1.03
hop_arg = f * hop / 2
hop_gain = np.sinh(hop_arg) / hop_arg

# Discrete hops
lattice_ratio = lattice_capture(rc/hop, a/hop, 45.0) * hop / rc
assert abs(lattice_ratio - 1) < 0.03

# Idealised static screening: both defects taken as equilibrium screeners
screen = []
for density in (1e16, 1e18):
    length = 1 / np.sqrt(8*np.pi * rc * density * 1e-21)
    integral = quad(lambda w: np.exp(-rc*w*np.exp(-1/(length*w))),
                    0, 1/a, epsabs=1e-11, limit=200)[0]
    assert abs(shoot(rc, a, screening=length) * integral - 1) < 1e-4
    screen.append((density, length, 1 / integral / R_eff))


# Midplane interaction between two grounded metal electrodes
def film_inverse_distance(rho):
    odd = np.arange(1, 400, 2)
    return 4 / film * np.sum(bessel_k0(odd * np.pi * rho / film))


def image_inverse_distance(rho):
    m = np.arange(1, 20001)
    terms = 2 * (-1.0)**m / np.sqrt(rho**2 + (m*film)**2)
    return 1/rho + np.sum(terms) - terms[-1] / 2


for rho in (1.0, 3.0, 6.0):
    assert abs(film_inverse_distance(rho)
               - image_inverse_distance(rho)) < 1e-7
film_radius = brentq(lambda x: rc * film_inverse_distance(x) - 1, 0.5, 30)
assert film_radius < rc
electrode_time = (film / 2)**2 / (2 * D_I)

# Other uncertainties
wide_contact = effective_radius(rc, 1.0) / R_eff - 1
extra = 0.3
barrier_change = reactive_radius(rc, a, np.exp(-extra/kT)/hop) / R_eff - 1
T_hot = 400.0
rc_hot = onsager(T_hot)
D_hot = diffusivity(barrier_I, T_hot) + diffusivity(barrier_V, T_hot)
k_hot = 4*np.pi * D_hot * effective_radius(rc_hot, a) * 1e-21

print(f"relative permittivity: {eps_r:.0f}")
print(f"temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"charges: +{charge}e and -{charge}e")
print(f"hop length: {hop:.2f} nm; attempt rate: {attempt:.1e} 1/s")
print(f"barriers: interstitial {barrier_I:.2f}, vacancy {barrier_V:.2f} eV")
print(f"annihilation radius a: {a:.2f} nm")
print(f"Onsager radius rc: {rc:.3f} nm")
print(f"rc for singly charged pair: {rc/charge**2:.3f} nm")
print(f"rc/a: {rc/a:.2f}; exp(-rc/a): {np.exp(-rc/a):.2e}")
print(f"attraction at contact: {kT*rc/a:.3f} eV")
print(f"escape probability from {cen[birth]:.2f} nm: {escape:.3f}")
print(f"D interstitial: {D_I*1e-14:.3e} cm2/s")
print(f"D vacancy: {D_V*1e-14:.3e} cm2/s")
print(f"D sum: {D*1e-14:.3e} cm2/s")
print(f"k/D: {4*np.pi*R_eff*1e-7:.4e} cm")
print(f"recombination coefficient k: {k_cm3:.3e} cm3/s")
print(f"k in SI: {k_cm3*1e-6:.3e} m3/s")
print(f"Langevin form: {langevin_cm3:.3e} cm3/s")
print(f"continuum neutral-pair coefficient: {4*np.pi*D*a*1e-21:.3e} cm3/s")
print(f"continuum Coulomb enhancement over neutral pair: {R_eff/a:.2f}")
print(f"density of each defect: {N_cm3:.1e} cm-3")
print(f"half-time: {half_time:.1f} s")
print(f"transient test at D*t = {Dt_test:.1f} nm2")
print(f"charged transient excess: {100*charged_excess:.4f} %")
print(f"neutral transient excess: {100*neutral_excess:.1f} %")
print(f"applied field, linear drift: {field_MVcm:.1f} MV/cm")
print(f"stagnation radius in field: {stagnation:.3f} nm")
print(f"k(field)/k(0): {field_ratio:.5f}")
print(f"linear-drift k ratio at {10*field_MVcm:.0f} MV/cm: {strong_ratio:.3f}")
print(f"field where stagnation radius = a: {limit_field:.2f} MV/cm")
print(f"nonlinear mobility factor, hops along field: {hop_gain:.3f}")
print(f"lattice k / continuum k: {lattice_ratio:.4f}")
for density, length, ratio in screen:
    print(f"N={density:.0e} cm-3: Debye length {length:.2f} nm, "
          f"k ratio {ratio:.3f}")
print(f"film thickness: {film:.1f} nm")
print(f"lateral radius for energy kT in film: {film_radius:.2f} nm")
print(f"interstitial time to electrode, no images: {electrode_time:.3f} s")
print(f"k change for a = 1 nm: {100*wide_contact:.4f} %")
print(f"k change, {extra:.1f} eV contact barrier: "
      f"{100*barrier_change:.3f} %")
print(f"D factor for 0.1 eV barrier error: {np.exp(0.1/kT):.1f}")
print(f"at {T_hot:.0f} K: rc = {rc_hot:.3f} nm")
print(f"at {T_hot:.0f} K: D sum = {D_hot*1e-14:.3e} cm2/s")
print(f"at {T_hot:.0f} K: k = {k_hot:.3e} cm3/s")
print("tests ok")
```

Output:

```
relative permittivity: 22
temperature: 300 K; kT = 0.02585 eV
charges: +2e and -2e
hop length: 0.30 nm; attempt rate: 1.0e+13 1/s
barriers: interstitial 0.60, vacancy 0.70 eV
annihilation radius a: 0.50 nm
Onsager radius rc: 10.127 nm
rc for singly charged pair: 2.532 nm
rc/a: 20.25; exp(-rc/a): 1.60e-09
attraction at contact: 0.524 eV
escape probability from 10.18 nm: 0.370
D interstitial: 1.249e-13 cm2/s
D vacancy: 2.610e-15 cm2/s
D sum: 1.275e-13 cm2/s
k/D: 1.2726e-05 cm
recombination coefficient k: 1.623e-18 cm3/s
k in SI: 1.623e-24 m3/s
Langevin form: 1.623e-18 cm3/s
continuum neutral-pair coefficient: 8.011e-20 cm3/s
continuum Coulomb enhancement over neutral pair: 20.25
density of each defect: 1.0e+16 cm-3
half-time: 61.6 s
transient test at D*t = 1.0 nm2
charged transient excess: 0.0000 %
neutral transient excess: 28.4 %
applied field, linear drift: 1.0 MV/cm
stagnation radius in field: 1.144 nm
k(field)/k(0): 1.00004
linear-drift k ratio at 10 MV/cm: 1.224
field where stagnation radius = a: 5.24 MV/cm
nonlinear mobility factor, hops along field: 1.240
lattice k / continuum k: 1.0011
N=1e+16 cm-3: Debye length 19.82 nm, k ratio 0.719
N=1e+18 cm-3: Debye length 1.98 nm, k ratio 0.281
film thickness: 5.0 nm
lateral radius for energy kT in film: 3.10 nm
interstitial time to electrode, no images: 0.250 s
k change for a = 1 nm: 0.0040 %
k change, 0.3 eV contact barrier: -0.212 %
D factor for 0.1 eV barrier error: 47.9
at 400 K: rc = 7.595 nm
at 400 K: D sum = 4.362e-11 cm2/s
at 400 K: k = 4.163e-16 cm3/s
tests ok
```
